# Thermal Smearing of Conductance Steps in a Hard-Wall GaAs Constriction

## Problem

Electrons of effective mass \(m=0.067\) electron masses pass through a narrow channel in a GaAs layer. Across the channel they are confined by hard walls a distance \(W=100\) nm apart. Perpendicular to the layer they stay in their lowest state, which only shifts the zero of energy. Each subband is spin degenerate and transmits perfectly at every energy above its edge. The channel joins two large electron reservoirs with mean chemical potential \(\mu\), measured from the bottom of the channel. The applied bias is small, and \(W\) is held fixed while \(\mu\) is varied.

The conductance \(G(\mu)\) rises in steps. Define the thermal width of a step as the full width at half maximum of \(dG/d\mu\) for that step taken alone.

1. Find the subband edges and the first spacing \(\Delta=E_2-E_1\).
2. Derive \(G(\mu)\) at temperature \(T\), and show that the thermal width is about \(3.53\,kT\).
3. Show that this width equals \(\Delta\) near 5.5 K.
4. What is left of the plateau between the first two steps at that temperature? How does the answer change for a colder or warmer channel, for higher steps, and for another definition of width?
5. Which assumptions would a real split-gate device break, and how far would that move the temperature?

Use atomic units in the algebra (\(\hbar=m_e=e=1\), so \(h=2\pi\)), and nm, meV and K for numbers.

## Solution

### 1. Subband edges

Let \(y\) run across the channel from 0 to \(W\). The transverse wave function must vanish at both walls. The condition at \(y=0\) selects \(\sin(qy)\), and the condition at \(y=W\) requires \(qW=n\pi\) with \(n=1,2,\dots\) The transverse energy \(q^2/2m\) is therefore

\[
E_n=\frac{\pi^2n^2}{2mW^2},\qquad 
\Delta=E_2-E_1=(4-1)E_1=\frac{3\pi^2}{2mW^2}.
\]

To insert numbers, restore \(\hbar\): the factor \(1/2m\) becomes \(\hbar^2/2m=568.7\) meV nm². Then

\[
E_1=\frac{9.870\times568.7}{100^2}\ \text{meV}=0.561\ \text{meV},
\]

and \(\Delta=3E_1=1.684\) meV.

### 2. Conductance and the width of one step

An electron in subband \(n\) with wave number \(k\) along the channel has energy \(E=E_n+k^2/2m\) and velocity \(v=k/m=dE/dk\). Right-moving electrons come from the left reservoir and carry its occupation \(f_L\). Left-moving electrons carry \(f_R\). With two spin states and \(dk/2\pi\) states per unit length, the net current in the subband has magnitude

\[
I_n=2\int_0^\infty\frac{dk}{2\pi}\,v\,(f_L-f_R)
=\frac1\pi\int_{E_n}^{\infty}dE\,(f_L-f_R).
\]

The second form follows from \(v\,dk=dE\): the velocity cancels the one-dimensional density of states, so the mass drops out of the current.

Let the reservoirs have chemical potentials \(\mu\pm V/2\), with \(V\ll kT\). To first order in \(V\),

\[
f_L-f_R=V\,\frac{\partial f}{\partial\mu}=-V\,\frac{\partial f}{\partial E},
\qquad f(E)=\frac{1}{e^{(E-\mu)/kT}+1}.
\]

The last equality holds because \(f\) depends on \(E-\mu\) alone. The integral is now elementary, and since \(f\) vanishes at infinite energy,

\[
I_n=\frac V\pi\,\bigl[f(E_n)-0\bigr].
\]

In atomic units \(1/\pi=2/h\), which in ordinary units is \(2e^2/h=77.48\) µS. Summing over subbands gives

\[
G(\mu)=\frac{2e^2}{h}\sum_n f(E_n).
\]

For one step, set \(z=(\mu-E_n)/kT\), so that \(f(E_n)=1/(1+e^{-z})\). Differentiation gives

\[
\frac{df(E_n)}{d\mu}=\frac{1}{kT}\frac{e^{-z}}{(1+e^{-z})^2}
=\frac{1}{kT}\frac{1}{(e^{z/2}+e^{-z/2})^2}
=\frac{1}{4kT\cosh^2(z/2)}.
\]

The maximum, \(1/4kT\), lies at \(z=0\). Half of it is reached where \(\cosh^2u=2\), with \(u=z/2\). Writing \(\cosh u=\sqrt2\) in exponentials and multiplying by \(2e^u\) gives

\[
e^{2u}-2\sqrt2\,e^u+1=0,\qquad e^u=\sqrt2\pm1 .
\]

The two roots are reciprocals and give \(u=\pm\lambda\), with \(\lambda=\ln(1+\sqrt2)\). Since \(\mu-E_n=2u\,kT\), the half-maximum points lie at \(\pm2\lambda kT\), and the full width is

\[
\delta\mu=4\lambda\,kT=3.5255\,kT .
\]

### 3. The temperature of equality

Setting \(4\lambda kT^*=3\pi^2/(2mW^2)\) and dividing by \(4\lambda\),

\[
\boxed{\,kT^*=\frac{3\pi^2}{8mW^2\ln(1+\sqrt2)}\,}
\]

For the given channel,

\[
kT^*=\frac{1.684}{3.526}\ \text{meV}=0.4776\ \text{meV},\qquad
T^*=\frac{0.4776}{0.08617}\ \text{K}=5.54\ \text{K}.
\]

This is the required temperature near 5.5 K. It scales as \(1/(mW^2)\), so at the same mass a channel half as wide would have \(T^*\approx22\) K.

The result was also tested without the formulas for \(\Delta\) and \(\delta\mu\). The formula for \(E_1\) served only to place the single step on the energy axis, which does not affect its width. Diagonalizing the transverse Hamiltonian on a grid gave \(\Delta=1.6837\) meV. The current integral over \(k\), evaluated numerically at small bias, gave a step whose width reaches this spacing at 5.542 K.

### 4. What the equality means

**At \(T^*\).** Measure slopes relative to the maximum slope of an isolated step. Each step then contributes \(1/\cosh^2u\), with \(u=(\mu-E_n)/2kT\). Consider first the lowest two subbands alone.

Midway between the levels, each is \(\Delta/2=2\lambda kT^*\) away, which is its half-maximum point. The total slope is \(\tfrac12+\tfrac12=1\). The centre of the former plateau is as steep as the steepest part of an isolated step.

At \(\mu=E_1\), the first step contributes 1. The second is \(\Delta=4\lambda kT^*\) away, so \(|u|=2\lambda\). Since \(\cosh2\lambda=2\cosh^2\lambda-1=3\), it adds \(1/9\), and the total is \(10/9\).

With six subbands the slope midway is 1.002. The largest slope near \(E_1\) is 1.125, slightly above \(10/9\) because the neighbour's contribution grows towards \(E_2\) and moves the maximum off the level. A dip of about 11 %, relative to that maximum, is all that marks the plateau.

The conductance midway is still \(1.0005\times2e^2/h\). This does not show that a plateau survives. Two levels placed symmetrically about \(\mu\) have occupations that add to 1 at any temperature, because \(f(\mu+x)+f(\mu-x)=1\). The excess comes mainly from the third subband, at \(E_3=5.051\) meV. It lies 3.648 meV above the midpoint, and its occupation is about \(e^{-3.648/0.4776}\approx5\times10^{-4}\). The slope, not the value of \(G\), tells whether there is a plateau.

**Colder.** At \(T^*/4=1.39\) K, the distance from the midpoint to each level corresponds to \(|u|=4\lambda\). Then \(\cosh4\lambda=2\times3^2-1=17\), and the slope midway is \(2/17^2=0.0069\). The plateau is nearly flat.

**Warmer.** The dip between two equal peaks disappears when the midpoint changes from a minimum to a maximum of the total slope. With \(t=\tanh u\) and \(S=1/\cosh^2u=1-t^2\), the derivatives are

\[
S'=-2St,\qquad S''=-2S't-2S^2=4St^2-2S(1-t^2)=2S(3t^2-1).
\]

By symmetry both peaks have the same \(S''\) at the midpoint, where \(|u|=\Delta/4kT\). The sign changes at \(t^2=1/3\), which gives

\[
\Delta=4\,\mathrm{artanh}\!\left(\frac{1}{\sqrt3}\right)kT=2.634\,kT .
\]

For these two subbands alone this happens at 7.4 K. With the higher subbands included the two peaks are no longer equal, and the dip disappears at about 7.1 K. Nothing abrupt occurs at \(T^*\) itself, which marks a stage in a gradual loss of contrast.

**Higher steps.** The spacing \(E_{n+1}-E_n=(2n+1)E_1\) grows with \(n\), while the thermal width is the same for every step. Equality therefore comes at \((2n+1)T^*/3\). For the second and third steps (\(n=2\)) this is \(5T^*/3\approx9.2\) K. In a hard-wall channel of fixed width, the first plateau is the first to be lost on warming.

**Another definition.** One could instead measure the rise of a step from 10 % to 90 % of its height. The condition \(1/(1+e^{-z})=0.9\) gives \(e^z=9\), and the 10 % point is at \(-\ln9\). The width is \(2\ln9\,kT=4.394\,kT\), and it equals \(\Delta\) at 4.45 K. The figure 5.5 K thus belongs to the half-maximum convention.

### 5. The model beside a real device

The nearest real case is a split-gate point contact in a GaAs/AlGaAs electron gas. A rough sheet density is \(n_s=3\times10^{11}\) cm⁻². Filling a circle in \(k\)-space with two spins gives \(n_s=k_F^2/2\pi\), hence \(E_F=\pi n_s/m=10.7\) meV in the leads. The first plateau needs \(\mu\approx1.4\) meV above the channel bottom, so the gates must raise that bottom by about 9.3 meV. They generally change the width as well, which the model forbids.

**Soft walls** are the largest of the effects sized here. Replace the box by a parabola \(\tfrac12m\omega^2y^2\), now with \(y\) measured from the centre, that has width \(W\) at height \(E_F\). Then \(\tfrac12m\omega^2(W/2)^2=E_F\), and the level spacing is

\[
\omega=\frac2W\sqrt{\frac{2E_F}{m}}\;\longrightarrow\;
\frac{4}{100}\sqrt{568.7\times10.72}\ \text{meV}=3.12\ \text{meV}.
\]

If this curvature stays fixed while the bottom is raised, equality moves to 10.3 K, nearly twice the hard-wall value. The rise comes from narrowing, not from softness itself. In the middle of the first plateau \(\mu\) lies \(\omega\) above the raised bottom, where this parabola is only 54 nm wide. If the parabola instead has width \(W\) at that height, \(\tfrac12m\omega^2(W/2)^2=\omega\) gives \(\omega=8/(mW^2)=0.91\) meV, and equality falls to 3.0 K. Subband spacings in split-gate devices are roughly one to a few meV, so all these values are plausible in size. A measured device needs its own spacing, not one inferred from a nominal width.

**Finite walls** lower the temperature of equality. Beyond a wall of height \(V_0\gg E_n\), the wave decays as \(e^{-\kappa s}\), where \(s\) is the distance into the wall and \(\kappa\approx\sqrt{2mV_0}\). Its tangent at the wall reaches zero a distance \(1/\kappa\) further out, so the channel acts as if it were \(2/\kappa\) wider. For an assumed \(V_0=100\) meV this is \(2\sqrt{568.7/100}=4.8\) nm. The full matching condition, solved numerically with the same mass on both sides, gives \(\Delta=1.533\) meV and equality at 5.05 K.

**Tunnelling and reflection** round the steps even at zero temperature. Suppose the width varies smoothly as \(W(1+x^2/a^2)\), with an assumed \(a=200\) nm, and that electrons stay in their subband. Near the narrowest point \(E_n(x)\approx E_n(1-2x^2/a^2)\). This is an inverted parabola with \(\tfrac12m\omega_x^2=2E_n/a^2\), so

\[
\omega_x=\frac{2}{a}\sqrt{\frac{E_n}{m}}=\frac{\sqrt2\,\pi n}{maW}.
\]

For \(n=2\) this is 0.505 meV. The standard transmission of such a barrier, \(1/(1+e^{-2\pi(E-E_n)/\omega_x})\), has the shape of a thermal step with \(kT\) replaced by \(\omega_x/2\pi\). Its width is \(3.5255\times0.5053/2\pi=0.284\) meV. Solving the Schrödinger equation across the whole barrier, not just its parabolic top, gave 0.283 meV. With thermal and tunnelling smearing combined numerically, the second step becomes as wide as \(\Delta\) at 5.39 K. This counts only the curvature due to the widening. The 9.3 meV rise of the channel bottom must also fall off along \(x\), and it adds curvature. If it has the same profile as \(E_2(x)\), \(\omega_x\) grows by \(\sqrt{(9.3+E_2)/E_2}\approx2.27\) to 1.15 meV, the zero-temperature width becomes 0.64 meV, and equality falls to about 4.8 K. Gentler profiles on the same 200 nm scale give 5.1 to 5.2 K.

**Smaller effects.** In a two-band model with a rough gap of 1500 meV, the nonparabolicity due to the transverse motion alone lowers the spacing by 0.19 %, or about 0.01 K in \(T^*\). Motion perpendicular to the layer also raises the mass. If its mean kinetic energy is \(K\), it lowers the spacing by a fraction of about \(2K\) divided by the gap. For \(K\) between 10 and 17 meV this is 1 to 2 %, or about 0.1 K, unless the mass used already includes it. For a rough mobility of \(10^6\) cm²/Vs, the mean free path \(k_F\tau/m\), with \(\tau\) the scattering time, is about 9000 nm in the leads. With the same \(\tau\), the slower electrons on the first plateau would travel about 2500 nm. This supports ballistic motion through a constriction a few hundred nm long, provided the constriction adds no disorder of its own. Such disorder and electron interactions are not estimated here. A bias comparable with \(kT/e\) would broaden the steps further.

For the ideal hard-wall channel the answer is \(T^*\approx5.5\) K. For a real contact of the same nominal width, the shape of the confinement and the height at which the width is measured can raise or lower it by a factor of about two. Most of the values used here are collected in the numerical output below.

## Computed results

```
effective mass (electron masses): 0.067
channel width W: 100 nm
hbar^2/(2m): 568.7 meV nm^2
Boltzmann constant: 0.086173 meV/K
conductance unit 2e^2/h: 77.48 uS
level E1: 0.5612 meV
level E2: 2.2450 meV
level E3: 5.0512 meV
spacing E2-E1, formula: 1.6837 meV
spacing E2-E1, diagonalized: 1.6837 meV
thermal width factor: 3.5255 kT
kT at crossing: 0.4776 meV
thermal width at crossing, numerical: 1.6838 meV
crossing temperature, formula: 5.542 K
crossing temperature, numerical: 5.542 K
slopes below: relative to the maximum of an isolated step
two subbands, midway: 1.0000
two subbands, at E1: 1.1111
six subbands, midway: 1.0019
six subbands, largest near E1: 1.1254
six subbands, midway at T*/4: 0.0069
temperature T*/4: 1.386 K
conductance midway at T*: 1.0005 x 2e^2/h
dip vanishes at separation: 2.6339 kT
dip vanishes at temperature: 7.42 K
10-90 percent width factor: 4.3944 kT
10-90 percent crossing: 4.45 K
sheet density (rough): 3.0e+11 cm^-2
Fermi energy of leads: 10.72 meV
Fermi energy / kT*: 22.4
mobility (rough): 1.0e+06 cm2/Vs
mean free path: 9037 nm
soft parabolic walls, spacing: 3.123 meV
soft parabolic walls, crossing: 10.28 K
finite wall height (assumed): 100 meV
finite walls, spacing: 1.5333 meV
finite walls, crossing: 5.05 K
constriction length a (assumed): 200 nm
barrier quantum, second step: 0.5053 meV
tunnelling width, parabola: 0.2835 meV
tunnelling width, scattering: 0.2830 meV
crossing with tunnelling: 5.390 K
band gap (rough): 1500 meV
nonparabolic change of spacing: -0.186 percent
```
